**Resistor-network tests of a contact between two resistive sheets**

Current enters the semiconductor at $x=0$ and leaves the metal at $x=a$; the modified transfer length is $\lambda=\sqrt{\rho/(R_s+R_m)}$, and the resistance depends on $a$. Here $R_s$ and $R_m$ are the semiconductor and metal sheet resistances, $\rho$ is the interface resistivity, and $L$ and $W$ are the contact length and width. The program solves a finite resistor ladder from Kirchhoff's laws and compares it with the closed formulas for three different contacts. It asserts agreement, within stated tolerances, for the resistance at every terminal position, the current division with a back terminal, and the end voltages with front and back terminals. Further assertions cover the decay per cell, the ideal-metal and long-contact limits, the best contact length, the best terminal position, and the overestimate of $\rho$ when the metal resistance is ignored. For the 6 µm example the output gives 25.12 Ω with a front terminal, 29.88 Ω with a back terminal and 23.53 Ω at the best position, against 22.57 Ω for an ideal metal. The largest difference between network and formula over all terminal positions in the three contacts is $1.8\times10^{-5}$ of the resistance scale $Z=\rho/(W\lambda)$.

## Program and output

```python
"""Contact between two resistive sheets: transfer length and terminal dependence.

Result under test: current I enters the semiconductor at x=0 and leaves the
metal at x=a. With lam = sqrt(rho/(Rs+Rm)), Z = rho/(W lam), m = Rm/(Rs+Rm),
s = 1-m, l = L/lam, t = a/lam, the two-terminal resistance is
 R(a) = Z {coth l + m s t - 2 m A + m^2 [sinh t - A (cosh t - 1)]},
 A = [cosh l - cosh(l-t)]/sinh l.
Rs, Rm: sheet resistances (ohm per square); rho: interface resistivity
(ohm um^2); W, L: contact width and length (um).
The independent side is a resistor network solved from Kirchhoff's laws.
"""
import numpy as np
from scipy.optimize import brentq, minimize_scalar


def network(Rs, Rm, rho, W, L, cells):
    """Inverse nodal matrix with the semiconductor entry node grounded.

    Nodes 0..cells: semiconductor; cells+1..2*cells+1: metal.
    The diagonal holds the resistance from the entry node to each node.
    """
    n = cells + 1
    h = L / cells
    Y = np.zeros((2 * n, 2 * n))

    def connect(i, j, conductance):
        Y[i, i] += conductance
        Y[j, j] += conductance
        Y[i, j] -= conductance
        Y[j, i] -= conductance

    for i in range(cells):
        connect(i, i + 1, W / (Rs * h))
        connect(n + i, n + i + 1, W / (Rm * h))
    for i in range(n):
        share = 0.5 if i in (0, cells) else 1.0
        connect(i, n + i, share * W * h / rho)
    G = np.zeros_like(Y)
    G[1:, 1:] = np.linalg.inv(Y[1:, 1:])
    return G


def tap_curve(G):
    n = len(G) // 2
    return np.diag(G)[n:].copy()


def interface_voltage(G, tap):
    """Semiconductor minus metal potential for unit current."""
    n = len(G) // 2
    V = -G[:, n + tap]
    return V[:n] - V[n:]


def scales(Rs, Rm, rho, W):
    lam = np.sqrt(rho / (Rs + Rm))
    m = Rm / (Rs + Rm)
    return lam, rho / (W * lam), m, 1 - m


def R_tap(Rs, Rm, rho, W, L, a):
    lam, Z, m, s = scales(Rs, Rm, rho, W)
    l, t = L / lam, a / lam
    A = (np.cosh(l) - np.cosh(l - t)) / np.sinh(l)
    return Z * (1 / np.tanh(l) + m * s * t - 2 * m * A
                + m**2 * (np.sinh(t) - A * (np.cosh(t) - 1)))


def R_front(Rs, Rm, rho, W, L):
    lam, Z, m, s = scales(Rs, Rm, rho, W)
    return Z / np.tanh(L / lam)


def R_back(Rs, Rm, rho, W, L):
    lam, Z, m, s = scales(Rs, Rm, rho, W)
    l = L / lam
    return Z * (m * s * l + ((s*s + m*m) * np.cosh(l) + 2*m*s) / np.sinh(l))


def semiconductor_share_back(Rs, Rm, rho, W, L, x):
    lam, Z, m, s = scales(Rs, Rm, rho, W)
    return m + (s * np.sinh((L - x) / lam)
                - m * np.sinh(x / lam)) / np.sinh(L / lam)


def tap_slope(Rs, Rm, rho, W, L, a):
    lam, Z, m, s = scales(Rs, Rm, rho, W)
    l, t = L / lam, a / lam
    return Z * m / lam * (s * (1 - 2 * np.sinh(l - t) / np.sinh(l))
                          - m * np.sinh(l - 2 * t) / np.sinh(l))


def best_tap(*p):
    return brentq(lambda a: tap_slope(*p, a), 0, p[-1])


def ideal_metal(Rs, rho, W, L):
    lam0 = np.sqrt(rho / Rs)
    return Rs * lam0 / W / np.tanh(L / lam0)


def lowest_point(y, h):
    """Vertex of the parabola through the three lowest neighbouring points."""
    i = int(np.argmin(y))
    shift = 0.5 * (y[i - 1] - y[i + 1]) / (y[i - 1] - 2 * y[i] + y[i + 1])
    return (i + shift) * h


# Network against formulas for three unlike contacts
base = (100.0, 25.0, 500.0, 10.0, 6.0)
cases = [base, (40.0, 90.0, 30.0, 3.0, 1.7), (200.0, 5.0, 900.0, 7.0, 15.0)]
cells = 600
worst = 0.0
for p in cases:
    Rs, Rm, rho, W, L = p
    lam, Z, m, s = scales(Rs, Rm, rho, W)
    l, h = L / lam, L / cells
    G = network(*p, cells)
    curve = tap_curve(G)
    x = np.linspace(0, L, cells + 1)
    err = np.max(np.abs(curve - R_tap(*p, x))) / Z
    worst = max(worst, err)
    assert err < 1e-4  # second-order cell error
    assert abs(curve[0] - R_front(*p)) < 1e-4 * Z
    assert abs(curve[-1] - R_back(*p)) < 1e-4 * Z
    gap = Z * m * s * (l - 2 * np.tanh(l / 2))
    assert gap > 0 and abs(curve[-1] - curve[0] - gap) < 1e-4 * Z
    # Current division with the terminal at the back
    Vs = -G[:cells + 1, -1]
    share = (Vs[:-1] - Vs[1:]) * W / (Rs * h)
    mid = 0.5 * (x[:-1] + x[1:])
    assert np.max(np.abs(share - semiconductor_share_back(*p, mid))) < 1e-4
    # Interface voltage at the far end for both feeds
    end_front = interface_voltage(G, 0)[-1]
    end_back = interface_voltage(G, cells)[-1]
    assert abs(end_front - Z / np.sinh(l)) < 1e-4 * Z
    assert abs(end_back - Z * (s + m * np.cosh(l)) / np.sinh(l)) < 1e-4 * Z
    # One minimum, in the front half, where the slope formula vanishes
    assert np.all(np.diff(curve, 2) > 0)
    a_net = lowest_point(curve, h)
    assert 0 < a_net < L / 2
    assert abs(a_net - best_tap(*p)) < 2e-3 * lam
    # Finite metal resistance raises the resistance for every tap
    assert np.min(curve) > ideal_metal(Rs, rho, W, L)

# Cell error falls fourfold when the cell length is halved
errors = [abs(tap_curve(network(*base, n))[-1] - R_back(*base))
          for n in (50, 100)]
assert abs(errors[0] / errors[1] - 4) < 0.1

# Decay per cell in a coarse long ladder
Rs, Rm, rho, W, L = base
lam, Z, m, s = scales(Rs, Rm, rho, W)
coarse = network(Rs, Rm, rho, W, 20 * lam, 40)
u = interface_voltage(coarse, 0)
q_net = np.log(u[10] / u[11])
q_formula = np.arccosh(1 + 0.5**2 / 2)
assert abs(q_net - q_formula) < 1e-6

# Vanishing metal resistance: every tap gives the usual law
ideal = ideal_metal(Rs, rho, W, L)
near_ideal = tap_curve(network(Rs, 1e-3, rho, W, L, 400))
assert np.max(np.abs(near_ideal / ideal - 1)) < 1e-4

# Long contact
L_long = 12 * lam
G_long = network(Rs, Rm, rho, W, L_long, 800)
long_curve = tap_curve(G_long)
assert abs(long_curve[0] / Z - 1) < 1e-4
assert abs(long_curve[-1] / Z - (s*s + m*m + m*s*12)) < 1e-4
assert abs(interface_voltage(G_long, 800)[-1] / Z - m) < 1e-4
a_long = lam * np.log(1 + 1 / np.sqrt(s))
assert abs(lowest_point(long_curve, L_long / 800) - a_long) < 2e-3 * lam

# Best length with the terminal at the back, searched on the network
k = np.sqrt(m * s)
l_best = np.arccosh(1 + 1 / k)
R_best_length = Z * (k*k * l_best + (1 - k) * np.sqrt(1 + 2*k))
found = minimize_scalar(
    lambda length: tap_curve(network(Rs, Rm, rho, W, length, 200))[-1],
    bounds=(0.3 * lam, 8 * lam), method="bounded", options={"xatol": 1e-5})
assert abs(found.x / (l_best * lam) - 1) < 1e-3
assert abs(found.fun / R_best_length - 1) < 1e-4

# Interface resistivity inferred when the metal resistance is ignored
a_best = best_tap(*base)


def apparent_rho(R):
    return brentq(lambda r: ideal_metal(Rs, r, W, L) - R, 1e-3, 1e6)


base_curve = tap_curve(network(*base, cells))
rho_net = [apparent_rho(R) for R in
           (base_curve[0], base_curve[-1], np.min(base_curve))]
rho_app = [apparent_rho(R) for R in
           (R_front(*base), R_back(*base), R_tap(*base, a_best))]
assert min(rho_net) > rho
assert np.allclose(rho_net, rho_app, rtol=1e-3)

print(f"semiconductor sheet resistance: {Rs:.0f} ohm per square")
print(f"metal sheet resistance: {Rm:.0f} ohm per square")
print(f"interface resistivity: {rho:.0f} ohm um^2 = {rho*1e-8:.1e} ohm cm^2")
print(f"contact width, length: {W:.0f} um, {L:.0f} um")
print(f"transfer length, ideal metal: {np.sqrt(rho/Rs):.4f} um")
print(f"modified transfer length lam: {lam:.4f} um")
print(f"L/lam: {L/lam:.4f}")
print(f"Z: {Z:.4f} ohm; m: {m:.4f}; s: {s:.4f}")
print(f"resistance, ideal metal: {ideal:.4f} ohm")
print(f"resistance, front terminal: {R_front(*base):.4f} ohm")
print(f"resistance, back terminal: {R_back(*base):.4f} ohm")
print(f"back minus front: {R_back(*base)-R_front(*base):.4f} ohm")
print(f"network, front and back: {base_curve[0]:.4f}, "
      f"{base_curve[-1]:.4f} ohm")
print(f"best tap position for this L: {a_best:.4f} um")
print(f"resistance at best tap: {R_tap(*base, a_best):.4f} ohm")
print(f"best tap position, long contact: {a_long:.4f} um")
print(f"semiconductor current share at L/2, back terminal: "
      f"{semiconductor_share_back(*base, L/2):.4f}")
print(f"end voltage/current, front terminal: {Z/np.sinh(L/lam):.4f} ohm")
print(f"end voltage/current, back terminal: "
      f"{Z*(s+m*np.cosh(L/lam))/np.sinh(L/lam):.4f} ohm")
print(f"its long-contact limit m Z: {m*Z:.4f} ohm")
print(f"best length, back terminal: {l_best*lam:.4f} um "
      f"(L/lam = {l_best:.4f})")
print(f"resistance at best length: {R_best_length:.4f} ohm")
print(f"network search: {found.x:.4f} um, {found.fun:.4f} ohm")
print("length (um), front (ohm), back (ohm):")
for length in (1.0, 2.0, 4.0, 6.0, 12.0, 24.0):
    q = (Rs, Rm, rho, W, length)
    print(f"  {length:4.0f}  {R_front(*q):9.4f}  {R_back(*q):9.4f}")
print(f"apparent resistivity, front: {rho_app[0]:.1f} ohm um^2")
print(f"apparent resistivity, back: {rho_app[1]:.1f} ohm um^2")
print(f"apparent resistivity, best tap: {rho_app[2]:.1f} ohm um^2")
print(f"decay per cell at h = lam/2, network: {q_net:.6f}")
print(f"decay per cell at h = lam/2, formula: {q_formula:.6f}")
print(f"largest network-formula difference / Z: {worst:.1e}")
print("all tests passed")
```

Running it gives:

```
semiconductor sheet resistance: 100 ohm per square
metal sheet resistance: 25 ohm per square
interface resistivity: 500 ohm um^2 = 5.0e-06 ohm cm^2
contact width, length: 10 um, 6 um
transfer length, ideal metal: 2.2361 um
modified transfer length lam: 2.0000 um
L/lam: 3.0000
Z: 25.0000 ohm; m: 0.2000; s: 0.8000
resistance, ideal metal: 22.5705 ohm
resistance, front terminal: 25.1242 ohm
resistance, back terminal: 29.8831 ohm
back minus front: 4.7588 ohm
network, front and back: 25.1242, 29.8830 ohm
best tap position for this L: 1.4809 um
resistance at best tap: 23.5296 ohm
best tap position, long contact: 1.5010 um
semiconductor current share at L/2, back terminal: 0.3275
end voltage/current, front terminal: 2.4955 ohm
end voltage/current, back terminal: 7.0213 ohm
its long-contact limit m Z: 5.0000 ohm
best length, back terminal: 3.8497 um (L/lam = 1.9248)
resistance at best length: 27.8240 ohm
network search: 3.8498 um, 27.8238 ohm
length (um), front (ohm), back (ohm):
     1    54.0988    54.1395
     2    32.8259    33.1289
     4    25.9329    27.8401
     6    25.1242    29.8831
    12    25.0003    41.0399
    24    25.0000    65.0001
apparent resistivity, front: 611.8 ohm um^2
apparent resistivity, back: 838.2 ohm um^2
apparent resistivity, best tap: 541.1 ohm um^2
decay per cell at h = lam/2, network: 0.494933
decay per cell at h = lam/2, formula: 0.494933
largest network-formula difference / Z: 1.8e-05
all tests passed
```
